# Conjugate gradients for dynamic polarizability above the first excitation: verification in Python

```python
"""Result under test: the real-frequency response matrix
M(w) = [[A,B],[B,A]] - w diag(1,-1) has one negative eigenvalue per excitation
below w. Conjugate gradients (CG) can then break down although M is nonsingular;
MINRES, which minimizes the residual, does not.
A, B: singlet Hartree-Fock response blocks in Ry; d: occupied-virtual z dipole
in bohr; b = (d,d); polarizability volume alpha = 4 b.M^-1.b in bohr^3.
The solvers use M and b scaled symmetrically by static orbital-energy gaps.
"""
from types import SimpleNamespace
import numpy as np
from scipy.constants import physical_constants
from scipy.optimize import brentq
from scipy.sparse import csr_matrix
from scipy.sparse.csgraph import connected_components
from pyscf import gto, scf, ao2mo

RY_EV = physical_constants['Rydberg constant times hc in eV'][0]


def conjugate_gradients(matrix, rhs, tolerance=1e-10, max_steps=3000,
                        reorthogonalize=False):
    x = np.zeros_like(rhs)
    r = rhs.copy()
    p = r.copy()
    size = np.linalg.norm(rhs)
    norms, curvatures, values = [1.0], [], []
    basis = [r / size]
    for _ in range(max_steps):
        mp = matrix @ p
        curvature = p @ mp
        curvatures.append(curvature / (p @ p))
        if curvature == 0.0:
            break
        step = (r @ r) / curvature
        x = x + step * p
        new = r - step * mp
        if reorthogonalize:
            q = np.array(basis)
            for _ in range(2):
                new = new - q.T @ (q @ new)
        norms.append(np.linalg.norm(new) / size)
        values.append(4 * rhs @ x)
        if norms[-1] <= tolerance:
            break
        p = new + (new @ new) / (r @ r) * p
        r = new
        if reorthogonalize:
            basis.append(r / np.linalg.norm(r))
    return SimpleNamespace(x=x, norms=np.array(norms),
                           curvatures=np.array(curvatures),
                           values=np.array(values))


def minres(matrix, rhs, tolerance=1e-10, max_steps=3000):
    size = np.linalg.norm(rhs)
    x = np.zeros_like(rhs)
    v_old, v = np.zeros_like(rhs), rhs / size
    w_old, w = np.zeros_like(rhs), np.zeros_like(rhs)
    beta, eta = 0.0, size
    c_old, c, s_old, s = 1.0, 1.0, 0.0, 0.0
    norms = [1.0]
    for _ in range(max_steps):
        u = matrix @ v - beta * v_old
        a = v @ u
        u = u - a * v
        beta_new = np.linalg.norm(u)
        diagonal = c * a - c_old * s * beta
        pivot = np.hypot(diagonal, beta_new)
        upper1 = s * a + c_old * c * beta
        upper2 = s_old * beta
        c_old, c = c, diagonal / pivot
        s_old, s = s, beta_new / pivot
        w_old, w = w, (v - upper2 * w_old - upper1 * w) / pivot
        x = x + c * eta * w
        eta = -s * eta
        norms.append(abs(eta) / size)
        if norms[-1] <= tolerance:
            break
        v_old, v, beta = v, u / beta_new, beta_new
    return SimpleNamespace(x=x, norms=np.array(norms))


def krylov_basis(matrix, rhs, dimension):
    columns = [rhs / np.linalg.norm(rhs)]
    while len(columns) < dimension:
        new = matrix @ columns[-1]
        q = np.array(columns)
        for _ in range(2):
            new = new - q.T @ (q @ new)
        columns.append(new / np.linalg.norm(new))
    return np.array(columns).T


# Reference state and response blocks for water, twofold axis along z
bond, angle = 0.96, 104.5
half = np.radians(angle / 2)
y_h, z_h = bond * np.sin(half), bond * np.cos(half)
mol = gto.M(atom=[['O', (0, 0, 0)], ['H', (0, y_h, z_h)],
                  ['H', (0, -y_h, z_h)]],
            basis='aug-cc-pvdz', unit='Angstrom', verbose=0)
mf = scf.RHF(mol)
mf.conv_tol, mf.conv_tol_grad = 1e-12, 1e-8
mf.kernel()
assert mf.converged
orbitals = mf.mo_coeff
n_orb = orbitals.shape[1]
n_occ = mol.nelectron // 2
eri = ao2mo.restore(1, ao2mo.kernel(mol, orbitals), n_orb)
ovov = eri[:n_occ, n_occ:, :n_occ, n_occ:]
oovv = eri[:n_occ, :n_occ, n_occ:, n_occ:]
gap = 2 * (mf.mo_energy[None, n_occ:] - mf.mo_energy[:n_occ, None]).ravel()
n_pair = gap.size
A = np.diag(gap) + 2 * (2 * ovov - oovv.transpose(0, 2, 1, 3)).reshape(
    n_pair, n_pair)
B = 2 * (2 * ovov - ovov.transpose(0, 3, 2, 1)).reshape(n_pair, n_pair)
z_ao = mol.intor('int1e_r')[2]
d = (orbitals[:, :n_occ].T @ z_ao @ orbitals[:, n_occ:]).ravel()
assert np.linalg.eigvalsh(A + B)[0] > 0 and np.linalg.eigvalsh(A - B)[0] > 0

# Symmetry sector of the z field, found from the couplings themselves
coupled = csr_matrix((np.abs(A) + np.abs(B)) > 1e-8)
labels = connected_components(coupled, directed=False)[1]
sector = np.flatnonzero(labels == labels[np.argmax(np.abs(d))])
outside = np.setdiff1d(np.arange(n_pair), sector)
assert np.max(np.abs(d[outside])) < 1e-7
everything = np.arange(n_pair)


def response_system(omega, pairs=sector):
    a, b_block = A[np.ix_(pairs, pairs)], B[np.ix_(pairs, pairs)]
    shift = omega * np.eye(len(pairs))
    matrix = np.block([[a - shift, b_block], [b_block, a + shift]])
    scale = 1 / np.sqrt(np.tile(gap[pairs], 2))
    return scale[:, None] * matrix * scale, scale * np.tile(d[pairs], 2)


def excitations(pairs):
    a, b_block = A[np.ix_(pairs, pairs)], B[np.ix_(pairs, pairs)]
    lower = np.linalg.cholesky(a - b_block)
    squares, vectors = np.linalg.eigh(lower.T @ (a + b_block) @ lower)
    return np.sqrt(squares), (d[pairs] @ lower @ vectors) ** 2


def direct_alpha(omega, pairs=sector):
    matrix, rhs = response_system(omega, pairs)
    return 4 * rhs @ np.linalg.solve(matrix, rhs)


all_exc, _ = excitations(everything)
sector_exc, strengths = excitations(sector)
w_low = 0.5 * all_exc[0]
w_dark = 0.5 * (all_exc[0] + sector_exc[0])
w_above = 0.5 * (sector_exc[0] + sector_exc[1])
assert all_exc[0] < w_dark < sector_exc[0] < w_above < gap.min()

# Static polarizability from self-consistent dipoles in a finite field
field = 0.001
core = mf.get_hcore()
dipoles = []
for sign in (1, -1):
    perturbed = scf.RHF(mol)
    perturbed.conv_tol, perturbed.conv_tol_grad = 1e-12, 1e-8
    perturbed.get_hcore = lambda *args, s=sign: core + s * field * z_ao
    perturbed.kernel(dm0=mf.make_rdm1())
    assert perturbed.converged
    dipoles.append(-np.sum(perturbed.make_rdm1() * z_ao))
alpha_field = (dipoles[0] - dipoles[1]) / (2 * field)
alpha_static = direct_alpha(0.0, everything)
assert abs(alpha_field - alpha_static) < 2e-3
alpha_above = direct_alpha(w_above)
pole_sum = 8 * np.sum(strengths / (sector_exc ** 2 - w_above ** 2))
assert np.isclose(alpha_above, pole_sum, rtol=1e-8)

# CG below all excitations, then with only other symmetries crossed
cg_low = conjugate_gradients(*response_system(w_low, everything),
                             tolerance=1e-6)
dark_matrix, dark_rhs = response_system(w_dark, everything)
cg_dark = conjugate_gradients(dark_matrix, dark_rhs, tolerance=1e-6)
alpha_dark = direct_alpha(w_dark)
for run, exact in ((cg_low, direct_alpha(w_low)), (cg_dark, alpha_dark)):
    assert run.norms[-1] <= 1e-6 and np.all(run.curvatures > 0)
    assert np.all(np.diff(run.values) > -1e-9)
    assert np.all(run.values < exact + 1e-7)
    assert np.isclose(run.values[-1], exact, rtol=1e-6)
forced = conjugate_gradients(dark_matrix, dark_rhs, tolerance=0, max_steps=80)
forced_negative = np.flatnonzero(forced.curvatures < 0)
forced_step = forced_negative[0] + 1 if forced_negative.size else 0

# Above the first sector excitation: negative curvature and residual growth
W, rhs = response_system(w_above)
cg_above = conjugate_gradients(W, rhs)
first_negative = int(np.flatnonzero(cg_above.curvatures < 0)[0]) + 1
eigenvalues, eigenvectors = np.linalg.eigh(W)
assert np.sum(eigenvalues < 0) == 1
negative_vector = eigenvectors[:, 0]
growth = []
for steps in range(1, first_negative):
    x = conjugate_gradients(W, rhs, 0, steps).x
    growth.append(abs(negative_vector @ (rhs - W @ x))
                  / abs(negative_vector @ rhs))
assert len(growth) > 0 and min(growth) > 1
w_three = 0.5 * (sector_exc[2] + sector_exc[3])
counts = []
for omega in (w_above, w_three):
    run = conjugate_gradients(*response_system(omega), tolerance=1e-12,
                              max_steps=2 * len(sector), reorthogonalize=True)
    assert run.norms[-1] <= 1e-12
    counts.append(int(np.sum(run.curvatures < 0)))
    assert counts[-1] == np.sum(sector_exc < omega)

# A frequency between two poles at which a CG curvature vanishes


def curvature_at(omega, step):
    return conjugate_gradients(*response_system(omega), tolerance=0,
                               max_steps=step).curvatures[step - 1]


w_break = brentq(curvature_at, sector_exc[0], w_above,
                 args=(first_negative,), xtol=1e-15, rtol=1e-15)
assert abs(curvature_at(w_break, first_negative)) < 1e-10
break_matrix, break_rhs = response_system(w_break)
break_eigs = np.linalg.eigvalsh(break_matrix)
assert np.min(np.abs(break_eigs)) > 1e-6
alpha_break = direct_alpha(w_break)
detunings = (1e-4, 1e-6, 1e-9)
peaks, attained = [], []
for detuning in detunings:
    matrix, vector = response_system(w_break * (1 + detuning))
    run = conjugate_gradients(matrix, vector, tolerance=1e-14, max_steps=500)
    peaks.append(run.norms[first_negative])
    attained.append(np.linalg.norm(vector - matrix @ run.x)
                    / np.linalg.norm(vector))
assert np.isclose(peaks[2] / peaks[1], detunings[1] / detunings[2], rtol=0.1)
assert attained[2] > 10 * attained[0]

# MINRES, Galerkin projection and normal equations
mr_break = minres(break_matrix, break_rhs)
alpha_mr = 4 * break_rhs @ mr_break.x
mr_true = (np.linalg.norm(break_rhs - break_matrix @ mr_break.x)
           / np.linalg.norm(break_rhs))
assert mr_true < 1e-9 and np.isclose(alpha_mr, alpha_break, rtol=1e-6)
assert np.all(np.diff(mr_break.norms) < 1e-12)
stagnation = mr_break.norms[first_negative] / mr_break.norms[first_negative - 1]
assert stagnation > 1 - 1e-8
matrix, vector = response_system(w_break * (1 + detunings[1]))
Q = krylov_basis(matrix, vector, first_negative)
galerkin = Q @ np.linalg.solve(Q.T @ matrix @ Q, Q.T @ vector)
galerkin_peak = (np.linalg.norm(vector - matrix @ galerkin)
                 / np.linalg.norm(vector))
assert np.isclose(galerkin_peak, peaks[1], rtol=0.02)
least = Q @ np.linalg.lstsq(matrix @ Q, vector, rcond=None)[0]
least_norm = np.linalg.norm(vector - matrix @ least) / np.linalg.norm(vector)
mr_near = minres(matrix, vector)
assert np.isclose(least_norm, mr_near.norms[first_negative], rtol=1e-6)
mr_above = minres(W, rhs)
last = min(12, len(mr_above.norms) - 1, len(cg_above.norms) - 1)
ratio = mr_above.norms[1:last + 1] / mr_above.norms[:last]
assert np.allclose(cg_above.norms[1:last + 1],
                   mr_above.norms[1:last + 1] / np.sqrt(1 - ratio ** 2),
                   rtol=1e-5)
normal = conjugate_gradients(break_matrix @ break_matrix,
                             break_matrix @ break_rhs)
alpha_normal = 4 * break_rhs @ normal.x
assert np.all(normal.curvatures > 0)
assert np.isclose(alpha_normal, alpha_break, rtol=1e-4)
assert len(normal.curvatures) > len(mr_break.norms) - 1

# Closed-form frequency at which the second CG curvature vanishes
root_gap = np.sqrt(gap[sector])
block_a, block_b = A[np.ix_(sector, sector)], B[np.ix_(sector, sector)]
S = (block_a + block_b) / np.outer(root_gap, root_gap)
D = (block_a - block_b) / np.outer(root_gap, root_gap)
g = d[sector] / root_gap
g = g / np.linalg.norm(g)
mean = g @ S @ g
w_vec, h = S @ g - mean * g, g / gap[sector]
variance, h2 = w_vec @ w_vec, h @ h
linear = 2 * w_vec @ (h / gap[sector]) + h @ D @ h
qa, qb = h2 ** 2, 2 * variance * h2 - mean * linear
qc = variance ** 2 - mean * (w_vec @ S @ w_vec)
assert qc < 0
w_second = np.sqrt((-qb + np.sqrt(qb ** 2 - 4 * qa * qc)) / (2 * qa))
assert abs(curvature_at(w_second, 2)) < 1e-10 and w_second > sector_exc[0]
for factor in (0.2, 0.6, 0.95, 1.05, 1.5, 3.0):
    assert (curvature_at(factor * w_second, 2) > 0) == (factor < 1)
    assert np.isclose(curvature_at(factor * w_second, 1), mean, rtol=1e-10)

# Inertia of the full matrix and behaviour across a pole
inertia = []
for omega in (w_low, w_dark, w_above, w_three, w_second):
    full_matrix = response_system(omega, everything)[0]
    inertia.append(int(np.sum(np.linalg.eigvalsh(full_matrix) < 0)))
    assert inertia[-1] == np.sum(all_exc < omega)
pole_sides = [direct_alpha(sector_exc[0] * (1 + s * 1e-3)) for s in (-1, 1)]
assert pole_sides[0] > 0 > pole_sides[1]

print(f"O-H bond {bond:.2f} angstrom; H-O-H angle {angle:.1f} degrees")
print(f"orbitals {n_orb}; pairs {n_pair}; pairs in field sector {len(sector)}")
print(f"static alpha_zz, response: {alpha_static:.5f} bohr^3")
print(f"static alpha_zz, finite field: {alpha_field:.5f} bohr^3")
print(f"lowest singlet excitation: {all_exc[0]:.6f} Ry"
      f" = {all_exc[0] * RY_EV:.3f} eV")
print(f"first field-sector excitation: {sector_exc[0]:.6f} Ry"
      f" = {sector_exc[0] * RY_EV:.3f} eV")
print(f"second field-sector excitation: {sector_exc[1]:.6f} Ry")
print(f"smallest orbital gap: {gap.min():.6f} Ry")
for name, omega, count in zip(
        ("low", "other-symmetry window", "above first sector pole",
         "above third sector pole", "second-step breakdown"),
        (w_low, w_dark, w_above, w_three, w_second), inertia):
    print(f"{name}: frequency {omega:.6f} Ry; negative eigenvalues {count}")
print(f"CG steps to 1e-6, low frequency: {len(cg_low.curvatures)}")
print(f"CG steps to 1e-6, other-symmetry window: {len(cg_dark.curvatures)}")
print(f"alpha in other-symmetry window: {alpha_dark:.5f} bohr^3")
print(f"first negative curvature if forced to 80 steps (0=none): {forced_step}")
print(f"above first sector pole: alpha {alpha_above:.5f} bohr^3")
print(f"above first sector pole: first negative CG step {first_negative}")
print(f"growth along negative eigenvector before it: {growth[-1]:.4f}")
print(f"largest relative CG residual there: {cg_above.norms.max():.4f}")
print(f"steps to 1e-10 there: CG {len(cg_above.curvatures)},"
      f" MINRES {len(mr_above.norms) - 1}")
print(f"negative curvatures above poles 1 and 3: {counts[0]}, {counts[1]}")
print(f"breakdown frequency: {w_break:.9f} Ry = {w_break * RY_EV:.4f} eV")
print(f"smallest |eigenvalue| of scaled matrix there:"
      f" {np.min(np.abs(break_eigs)):.5e} (dimensionless)")
for detuning, peak, final in zip(detunings, peaks, attained):
    print(f"relative detuning {detuning:.0e}: CG residual at breakdown step"
          f" {peak:.3e}; final true residual {final:.2e}")
print(f"Galerkin residual at detuning 1e-6: {galerkin_peak:.3e}")
print(f"MINRES residual ratio at breakdown step: {stagnation:.10f}")
print(f"MINRES at breakdown: {len(mr_break.norms) - 1} steps;"
      f" true relative residual {mr_true:.2e}")
print(f"alpha at breakdown, direct: {alpha_break:.6f} bohr^3")
print(f"alpha at breakdown, MINRES: {alpha_mr:.6f} bohr^3")
print(f"normal-equation CG: {len(normal.curvatures)} steps;"
      f" alpha {alpha_normal:.6f} bohr^3")
print(f"first scaled CG curvature: {mean:.6f} (dimensionless)")
print(f"alpha 0.1 percent below first sector pole: {pole_sides[0]:.3f} bohr^3")
print(f"alpha 0.1 percent above first sector pole: {pole_sides[1]:.3f} bohr^3")
print("checks complete")
```

It prints:

```
O-H bond 0.96 angstrom; H-O-H angle 104.5 degrees
orbitals 41; pairs 180; pairs in field sector 62
static alpha_zz, response: 8.08313 bohr^3
static alpha_zz, finite field: 8.08323 bohr^3
lowest singlet excitation: 0.633477 Ry = 8.619 eV
first field-sector excitation: 0.805297 Ry = 10.957 eV
second field-sector excitation: 0.940371 Ry
smallest orbital gap: 1.089211 Ry
low: frequency 0.316738 Ry; negative eigenvalues 0
other-symmetry window: frequency 0.719387 Ry; negative eigenvalues 1
above first sector pole: frequency 0.872834 Ry; negative eigenvalues 3
above third sector pole: frequency 1.101643 Ry; negative eigenvalues 12
second-step breakdown: frequency 1.351225 Ry; negative eigenvalues 23
CG steps to 1e-6, low frequency: 11
CG steps to 1e-6, other-symmetry window: 20
alpha in other-symmetry window: 17.22227 bohr^3
first negative curvature if forced to 80 steps (0=none): 35
above first sector pole: alpha -1.88263 bohr^3
above first sector pole: first negative CG step 4
growth along negative eigenvector before it: 1.5674
largest relative CG residual there: 5.1998
steps to 1e-10 there: CG 37, MINRES 37
negative curvatures above poles 1 and 3: 1, 3
breakdown frequency: 0.858420908 Ry = 11.6794 eV
smallest |eigenvalue| of scaled matrix there: 3.93386e-02 (dimensionless)
relative detuning 1e-04: CG residual at breakdown step 8.332e+02; final true residual 2.76e-13
relative detuning 1e-06: CG residual at breakdown step 8.329e+04; final true residual 3.70e-11
relative detuning 1e-09: CG residual at breakdown step 8.329e+07; final true residual 3.65e-08
Galerkin residual at detuning 1e-6: 8.329e+04
MINRES residual ratio at breakdown step: 1.0000000000
MINRES at breakdown: 36 steps; true relative residual 6.03e-11
alpha at breakdown, direct: -5.139799 bohr^3
alpha at breakdown, MINRES: -5.139799 bohr^3
normal-equation CG: 74 steps; alpha -5.139799 bohr^3
first scaled CG curvature: 0.947982 (dimensionless)
alpha 0.1 percent below first sector pole: 965.152 bohr^3
alpha 0.1 percent above first sector pole: -947.447 bohr^3
checks complete
```
